**Occupation matrix control on a one-electron t2g model**

The program tests a search in which a trial occupation matrix is held in the Hubbard potential, released, and resampled by Givens rotations. Here n is the occupation matrix, q the ligand-cage distortions, h the crystal field, U the Hubbard parameter and g the cage coupling. It asserts the potential, the concavity of the energy, the curvature, barrier and tilt-growth formulas, the bound on the deviation from the trial at the end of the hold, and the absence of energy rises after release. It also asserts that the mean fourth power of each orbital amplitude takes the isotropic value 1/5 when the sine of the second Givens angle is uniform, and that the miss rate agrees with the independent-trial law within statistical error. A separate minimization over directions finds three minima, the second lying 17.4 meV above the first. The uncontrolled start and three diagonal trials in a rotated basis, started from the cage of the second minimum, all miss the lowest minimum. Of 300 sampled trials, all started from the cage of the second minimum, 106 reach it with a hold of 60 iterations, but only 27 when the trial serves merely as the initial matrix, since the old cage favours its own minimum. The hold removes this bias of the start; it does not itself favour the lowest minimum.

## Verification by program

```python
# Occupation matrix control (OMC) for one electron in a t2g shell.
# Claim under test: holding a trial occupation matrix in the Hubbard potential,
# releasing it, and sampling trial orientations by Givens rotations finds the
# global minimum of
#   E(n,q) = Tr(h n) + U/2 Tr(n-n^2) - g sum_m q_m n_mm + g/2 sum_m q_m^2.
# n: occupation matrix; q: dimensionless ligand-cage distortions;
# h: crystal field (eV); U: Hubbard parameter (eV); g: cage coupling (eV).
import numpy as np
from scipy import constants
from scipy.linalg import null_space
from scipy.optimize import minimize

U, g = 3.0, 0.6
cage_mixing = 0.05
hold_steps = 60
number_of_trials = 300
crystal_field = np.array([[0.000, -0.002, -0.002],
                          [-0.002, 0.020, -0.040],
                          [-0.002, -0.040, 0.030]])
identity = np.eye(3)
rng = np.random.default_rng(12)


def diagonal(n):
    return np.einsum('...ii->...i', n).real


def projector(c):
    return c[..., :, None] * np.conj(c[..., None, :])


def energy(n, q, h=crystal_field):
    d = diagonal(n)
    field_part = np.einsum('ij,...ji->...', h, n).real
    square = np.einsum('...ij,...ji->...', n, n).real
    return (field_part + U / 2 * (d.sum(-1) - square)
            - g * (q * d).sum(-1) + g / 2 * (q**2).sum(-1))


def relaxed_energy(n, h=crystal_field):
    return energy(n, diagonal(n), h)


def hamiltonian(n, q, h=crystal_field):
    return h + U * (identity / 2 - n) - g * q[..., :, None] * identity


def fill_lowest(matrix):
    vectors = np.linalg.eigh(matrix)[1]
    return projector(vectors[..., :, 0])


def controlled_run(trial, q_start, hold, h=crystal_field):
    """Hold the trial matrix, release it, and iterate to self-consistency."""
    n = trial.copy()
    q = np.broadcast_to(q_start, trial.shape[:-1]).copy()
    for _ in range(hold):
        n = fill_lowest(hamiltonian(trial, q, h))
        q = q + cage_mixing * (diagonal(n) - q)
    release = (n.copy(), q.copy())
    old_energy = energy(n, q, h)
    largest_rise = -np.inf
    for iteration in range(1, 3001):
        new_n = fill_lowest(hamiltonian(n, q, h))
        residual = max(np.abs(new_n - n).max(),
                       np.abs(diagonal(new_n) - q).max())
        n = new_n
        q = q + cage_mixing * (diagonal(n) - q)
        new_energy = energy(n, q, h)
        largest_rise = max(largest_rise, np.max(new_energy - old_energy))
        old_energy = new_energy
        if residual < 1e-10:
            break
    assert residual < 1e-10, "self-consistency not reached"
    assert largest_rise < 1e-12, "energy rose after release"
    return n, release, iteration


def givens(i, j, angle):
    rotation = np.broadcast_to(identity, (len(angle), 3, 3)).copy()
    rotation[:, i, i] = rotation[:, j, j] = np.cos(angle)
    rotation[:, j, i] = np.sin(angle)
    rotation[:, i, j] = -np.sin(angle)
    return rotation


def orientations(alpha, beta, gamma):
    return givens(0, 1, alpha) @ givens(0, 2, beta) @ givens(1, 2, gamma)


# The Hamiltonian is the derivative of the energy with respect to n.
random_matrix = rng.normal(size=(3, 3))
direction = (random_matrix + random_matrix.T) / 2
n_test = np.diag([0.5, 0.3, 0.2])
q_test = np.array([0.2, 0.7, 0.1])
slope = (energy(n_test + 1e-4 * direction, q_test)
         - energy(n_test - 1e-4 * direction, q_test)) / 2e-4
assert abs(slope - np.trace(hamiltonian(n_test, q_test) @ direction)) < 1e-8

# Concavity: a mixture is never below the average of its projectors.
vectors = rng.normal(size=(2000, 3, 3))
vectors /= np.linalg.norm(vectors, axis=-1, keepdims=True)
weights = rng.dirichlet(np.ones(3), size=2000)
mixtures = np.einsum('sk,skij->sij', weights, projector(vectors))
average = (weights * relaxed_energy(projector(vectors))).sum(1)
assert np.all(relaxed_energy(mixtures) >= average - 1e-12)

# Independent search: minimize directly over directions, without any SCF.
def direction_energy(x):
    return float(relaxed_energy(projector(x / np.linalg.norm(x))))


minima = []
for start in rng.normal(size=(40, 3)):
    x = minimize(direction_energy, start, method='BFGS',
                 options={'gtol': 1e-7}).x
    c = x / np.linalg.norm(x)
    if all((c @ other)**2 < 1 - 1e-4 for other in minima):
        minima.append(c)
minima.sort(key=direction_energy)
minima = np.array(minima)
minimum_energies = relaxed_energy(projector(minima))
global_energy = minimum_energies[0]
assert len(minima) == 3
complex_c = rng.normal(size=(100000, 3)) + 1j * rng.normal(size=(100000, 3))
complex_c /= np.linalg.norm(complex_c, axis=1, keepdims=True)
assert relaxed_energy(projector(complex_c)).min() > global_energy - 1e-9

# Curvature formula (half the second derivative) against finite differences.
curvatures = []
for c in minima:
    mean_field = crystal_field - g * np.diag(c**2)
    level = c @ mean_field @ c
    tangent = null_space(c[None, :])
    form = tangent.T @ (mean_field - level * identity
                        - 2 * g * np.diag(c**2)) @ tangent
    values, modes = np.linalg.eigh(form)
    v = tangent @ modes[:, 0]
    step = 1e-3
    numeric = (direction_energy(c + step * v) + direction_energy(c - step * v)
               - 2 * direction_energy(c)) / (2 * step**2)
    assert abs(numeric - values[0]) < 1e-5 and values[0] > 0
    curvatures.append(values[0])

# Diagonal field: growth of a small tilt and the barrier along a rotation.
growth = {}
for delta in (0.3, 0.9):
    tilt = 1e-5
    c = np.array([np.cos(tilt), np.sin(tilt), 0.0])
    field = np.diag([delta, 0.0, 1.0])
    n = fill_lowest(hamiltonian(projector(c), c**2, field))
    growth[delta] = n[1, 0] / n[0, 0] / np.tan(tilt)
    assert abs(growth[delta] - U / (U + g - delta)) < 1e-7
barrier_delta = 0.3
angles = np.linspace(0, np.pi / 2, 20001)
path = np.stack([np.cos(angles), np.sin(angles), 0 * angles], axis=1)
path_energy = relaxed_energy(projector(path),
                             np.diag([barrier_delta, 0.0, 1.0]))
barrier = path_energy.max() - path_energy[0]
assert abs(barrier - (g - barrier_delta)**2 / (4 * g)) < 1e-7

# A symmetric start stays on a saddle; a slight tilt leaves it.
saddle_field = np.diag([0.9, 0.0, 1.0])
axis = np.array([1.0, 0.0, 0.0])
tilted = np.array([np.cos(1e-3), np.sin(1e-3), 0.0])
stuck = controlled_run(projector(axis), axis, 0, saddle_field)[0]
escaped, _, escape_steps = controlled_run(projector(tilted), axis, 0,
                                          saddle_field)
assert stuck[0, 0] > 1 - 1e-10 and escaped[1, 1] > 1 - 1e-8

# Sampling measure: isotropic directions have mean c_m^4 = 1/5.
count = 200000
alpha = rng.uniform(0, 2 * np.pi, count)
beta = np.arcsin(rng.uniform(-1, 1, count))
gamma = rng.uniform(0, 2 * np.pi, count)
fourth = (orientations(alpha, beta, gamma)[:, :, 0]**4).mean(0)
assert np.all(np.abs(fourth - 0.2) < 0.004)
flat_beta = rng.uniform(-np.pi / 2, np.pi / 2, count)
flat_fourth = (orientations(alpha, flat_beta, gamma)[:, 2, 0]**4).mean()
assert abs(flat_fourth - 3 / 8) < 0.005

# Uncontrolled start: equal occupations and an undistorted cage.
default_n, _, default_steps = controlled_run(identity / 3, np.ones(3) / 3, 0)
default_energy = float(relaxed_energy(default_n))
assert default_energy > global_energy + 0.005

# Three diagonal trials in a rotated projector basis (columns = orbitals).
basis = np.array([[1, 1, 1] / np.sqrt(3), [1, -1, 0] / np.sqrt(2),
                  [1, 1, -2] / np.sqrt(6)])
assert np.allclose(basis.T @ basis, identity)
old_cage = minima[1]**2
diagonal_n = controlled_run(projector(basis.T), old_cage, hold_steps)[0]
diagonal_energies = relaxed_energy(diagonal_n)
assert diagonal_energies.min() > global_energy + 0.005

# Givens-sampled trials, with a hold and with an initial seed only.
M = number_of_trials
rotations = orientations(alpha[:M], beta[:M], gamma[:M])
trials = rotations @ np.diag([1.0, 0.0, 0.0]) @ rotations.transpose(0, 2, 1)
held_n, (release_n, release_q), held_steps = controlled_run(
    trials, old_cage, hold_steps)
seed_n, _, seed_steps = controlled_run(trials, old_cage, 0)
held_energies = relaxed_energy(held_n)
seed_energies = relaxed_energy(seed_n)
for found in (held_energies, seed_energies):
    distance = np.abs(found[:, None] - minimum_energies[None, :]).min(1)
    assert distance.max() < 1e-8
assert abs(held_energies.min() - global_energy) < 1e-8
held_counts = [(np.abs(held_energies - e) < 1e-6).sum()
               for e in minimum_energies]
seed_counts = [(np.abs(seed_energies - e) < 1e-6).sum()
               for e in minimum_energies]
assert held_counts[0] > seed_counts[0]

# At the end of the hold, the electron is near the trial orbital.
held_output = fill_lowest(hamiltonian(trials, release_q))
deviation = 1 - np.einsum('sij,sji->s', held_output, trials)
levels = np.linalg.eigvalsh(crystal_field - g * release_q[:, :, None] * identity)
bound = (levels[:, -1] - levels[:, 0]) / U
assert np.all(deviation <= bound + 1e-12)

# Success law, checked on consecutive batches of three trials.
hits = np.abs(held_energies - global_energy) < 1e-6
p = hits.mean()
batch_miss = (~hits.reshape(-1, 3).any(axis=1)).mean()
predicted_miss = (1 - p)**3
spread = np.sqrt(predicted_miss * (1 - predicted_miss) / (M // 3))
assert abs(batch_miss - predicted_miss) < 4 * spread
needed = int(np.ceil(np.log(0.01) / np.log(1 - p)))
example = int(np.flatnonzero(hits)[0])


def show(values, digits=4):
    return ' '.join(f'{v:.{digits}f}' for v in np.ravel(values))


print(f'U = {U:.1f} eV, g = {g:.1f} eV, cage mixing = {cage_mixing:.2f}')
for row in range(3):
    print(f'crystal field row {row + 1} (eV):', show(crystal_field[row], 3))
print('held iterations:', hold_steps, ' trials:', M)
for k in range(3):
    print(f'minimum {k + 1}: energy {minimum_energies[k]:.6f} eV, weights',
          show(minima[k]**2))
    print(f'  half the lowest curvature {curvatures[k]:.4f} eV/rad^2')
gap = minimum_energies[1] - global_energy
print(f'minimum 2 above minimum 1: {1000 * gap:.3f} meV =',
      f'{gap * constants.e * constants.N_A / 1000:.3f} kJ/mol')
print(f'minimum 3 above minimum 1: '
      f'{1000 * (minimum_energies[2] - global_energy):.3f} meV')
for delta, factor in growth.items():
    print(f'tilt factor per iteration, delta {delta:.1f} eV: {factor:.5f}')
print(f'barrier for delta {barrier_delta:.1f} eV: {barrier:.5f} eV')
print('iterations to leave saddle and converge:', escape_steps)
print('mean c^4, uniform sin(beta):', show(fourth))
print(f'mean c_3^4, uniform beta: {flat_fourth:.4f}')
print(f'uncontrolled energy: {default_energy:.6f} eV, steps {default_steps}')
print('uncontrolled weights:', show(diagonal(default_n)))
for k in range(3):
    print(f'diagonal trial {k + 1}: weights', show(basis[:, k]**2),
          f'-> energy {diagonal_energies[k]:.6f} eV')
print('held runs ending in minima 1, 2, 3:', *held_counts)
print('seed-only runs ending in minima 1, 2, 3:', *seed_counts)
print('iterations after release, held / seed set:', held_steps, '/', seed_steps)
print(f'best sampled energy: {held_energies.min():.6f} eV')
print(f'largest deviation at the end of the hold: {deviation.max():.4f}')
print(f'largest ratio deviation/bound: {(deviation / bound).max():.4f}')
print(f'hit fraction p: {p:.4f}; trials for 99 percent at exactly this p: {needed}')
print(f'miss rate of 3 trials: {batch_miss:.4f}, law {predicted_miss:.4f}')
print('example trial number:', example + 1)
print('  Givens angles alpha, beta, gamma (deg):',
      show(np.degrees([alpha[example], beta[example], gamma[example]]), 2))
print('  trial weights:', show(diagonal(trials[example])))
print('  weights at release:', show(diagonal(release_n[example])))
print('  cage q at release:', show(release_q[example]))
print(f'  energy at release: '
      f'{energy(release_n[example], release_q[example]):.6f} eV')
print('  final weights:', show(diagonal(held_n[example])))
print(f'  final energy: {held_energies[example]:.6f} eV')
print('all assertions hold')
```

It prints:

```
U = 3.0 eV, g = 0.6 eV, cage mixing = 0.05
crystal field row 1 (eV): 0.000 -0.002 -0.002
crystal field row 2 (eV): -0.002 0.020 -0.040
crystal field row 3 (eV): -0.002 -0.040 0.030
held iterations: 60  trials: 300
minimum 1: energy -0.300014 eV, weights 1.0000 0.0000 0.0000
  half the lowest curvature 0.5847 eV/rad^2
minimum 2: energy -0.282631 eV, weights 0.0000 0.9957 0.0043
  half the lowest curvature 0.5798 eV/rad^2
minimum 3: energy -0.272720 eV, weights 0.0000 0.0046 0.9954
  half the lowest curvature 0.5694 eV/rad^2
minimum 2 above minimum 1: 17.383 meV = 1.677 kJ/mol
minimum 3 above minimum 1: 27.294 meV
tilt factor per iteration, delta 0.3 eV: 0.90909
tilt factor per iteration, delta 0.9 eV: 1.11111
barrier for delta 0.3 eV: 0.03750 eV
iterations to leave saddle and converge: 514
mean c^4, uniform sin(beta): 0.1986 0.2010 0.2009
mean c_3^4, uniform beta: 0.3752
uncontrolled energy: -0.282631 eV, steps 481
uncontrolled weights: 0.0000 0.9957 0.0043
diagonal trial 1: weights 0.3333 0.5000 0.1667 -> energy -0.282631 eV
diagonal trial 2: weights 0.3333 0.5000 0.1667 -> energy -0.282631 eV
diagonal trial 3: weights 0.3333 0.0000 0.6667 -> energy -0.272720 eV
held runs ending in minima 1, 2, 3: 106 100 94
seed-only runs ending in minima 1, 2, 3: 27 252 21
iterations after release, held / seed set: 526 / 504
best sampled energy: -0.300014 eV
largest deviation at the end of the hold: 0.0041
largest ratio deviation/bound: 0.0283
hit fraction p: 0.3533; trials for 99 percent at exactly this p: 11
miss rate of 3 trials: 0.2500, law 0.2704
example trial number: 3
  Givens angles alpha, beta, gamma (deg): 167.93 8.96 52.05
  trial weights: 0.9330 0.0427 0.0243
  weights at release: 0.9501 0.0320 0.0179
  cage q at release: 0.9032 0.0789 0.0179
  energy at release: -0.269409 eV
  final weights: 1.0000 0.0000 0.0000
  final energy: -0.300014 eV
all assertions hold
```
